Dear colleague,

The ideal Walden line assumes that each ion drifts as if it were alone. In dilute solution and a weak field, interactions between the ions lower the molar conductivity, to leading order, by a fraction proportional to √c, where c is the salt concentration.

The assumption enters with the Nernst–Einstein relation, Λ = (F²/RT) Σ νᵢzᵢ²Dᵢ, where Λ is the conductivity per mole of salt. Each ion is taken to feel only the applied field E, in solvent at rest. With Stokes–Einstein for stick boundaries, Dᵢ = kT/(6πηrᵢ), this gives

Λη = (eF/6π) Σ νᵢzᵢ²/rᵢ.

Here η is the viscosity of the pure solvent. For your KCl line I use a model 1:1 electrolyte with equal radii r, so the ideal value is eF/(3πr).

Now let the ions interact, in a weak field and to first order in 1/λ. The Debye length λ follows from λ² = εkT/(2ne²), with n the number density of each ion and ε the permittivity of the solvent. The Bjerrum length is ℓ = e²/(4πεkT). Both r and ℓ must be small compared with λ.

1. Moving solvent. A cation's atmosphere has charge density −e exp(−s/λ)/(4πλ²s) at distance s, and the field pulls it backwards. A force f on the solvent at distance s produces, averaged over directions, the velocity f/(6πηs) at the cation. Integrating over the atmosphere gives

u = −eE/(6πηλ).

Relative to the ideal drift eE/(6πηr), this is −r/λ.

2. Distorted atmosphere. Let h be the relative excess of anions at displacement s from a cation. At rest h₀ = ℓ exp(−s/λ)/s. The field adds δh, which is odd in s. Pairs of like ions have an even distribution, so they do not change at first order. In the steady state, diffusion of both ions, their mutual screening and their opposite drifts balance:

2∇²δh − δh/λ² + (2e/kT) E·∇h₀ = 0.

The solution is δh = −(e/kT) E·∇ψ, with

ψ = 2λ²ℓ [exp(−s/λ) − exp(−s/(√2 λ))]/s.

The extra charge density −en δh produces a field at the cation. By Coulomb's law it is δE = E ψ(0)/(6λ²). Since ψ(0) = −(2 − √2)λℓ,

δE/E = −(2 − √2)ℓ/(6λ).

By symmetry the anion is slowed equally. Adding both effects,

Λη = (eF/(3πr)) (1 − δ), δ = [r + (2 − √2)ℓ/6]/λ.

For the size, take 298.15 K and 1 mol/m³ of salt, with an assumed radius r = 0.125 nm and an assumed relative permittivity of 78. Then λ = 9.59 nm and ℓ = 0.719 nm. The moving solvent takes 1.3 % off Λη and the distorted atmosphere 0.73 %, so δ = 2.0 %. On a plot of log₁₀ Λ against log₁₀(1/η), the model point lies 0.0089 decades below the ideal line.

Because 1/λ grows as √c, so does δ. Within these premises, plot Λη against √c and extrapolate linearly to c = 0: the intercept is the ideal Walden product.